# Trap-filled voltage of a compensated GaN buffer

A layer full of empty electron traps swallows injected electrons until the traps are full. The six problems below find the voltage this takes, show what the current does on either side of it, and put in numbers for an Fe-doped GaN buffer. At each **Predict** line, stop and commit to an answer before reading on.

**Conventions.** The injecting contact is at $x=0$ and the collecting contact at $x=L$. The elementary charge $q$ is positive. The electric field points towards the injector, $F(x)\ge 0$ is its magnitude, and electrons drift towards $+x$. $J$ is the magnitude of the current density. The potential of the collector relative to the injector is $V=\int_0^L F\,dx$. The permittivity is $\varepsilon=\varepsilon_r\varepsilon_0$. With these signs Poisson's equation reads

$$\frac{dF}{dx}=\frac{q}{\varepsilon}\times(\text{excess electron density}),$$

where "excess" means electrons, free and trapped, beyond those of the neutral layer.

## Problem 1. Which traps are empty?

The model layer holds a density $N_{Fe}$ of iron-related traps. Each is neutral when empty and carries $-q$ when it holds its one electron. It also holds a density $N_D<N_{Fe}$ of residual donors, all ionized. There is no other fixed charge, and holes are left out. The free-electron density at equilibrium, $n_0$, is much smaller than both $N_D$ and $N_{Fe}-N_D$. Find the density $N_t$ of traps that are empty before injection, and the charge density once all traps are full.

**Predict:** does the voltage depend on all the iron, or on part of it?

### Solution

Neutrality before injection requires

$$N_D=n_0+n_{t0},$$

where $n_{t0}$ is the density of occupied traps. Dropping $n_0$ gives $n_{t0}=N_D$: the donors have already filled that many traps. The empty ones number

$$N_t=N_{Fe}-N_D .$$

When every trap is full and free electrons are left out, the charge density is

$$\rho=q(N_D-N_{Fe})=-qN_t .$$

The part of the iron already filled by donors is balanced by the donors' positive charge. So the voltage depends on the difference of the two densities.

## Problem 2. The voltage that fills them

The contact at $x=0$ can supply any electron density the current asks for. Find the field and the voltage when all traps are full and free electrons contribute no charge. Then show that no smaller voltage can keep every trap full.

**Predict:** a plane of trapped electrons sits at position $x'$. Where does it raise the field: between the injector and $x'$, or between $x'$ and the collector?

### Solution

The drift current is $J=q\mu nF$, with mobility $\mu$. At an ideal injecting contact $n\to\infty$ while $J$ stays finite, so $F(0)=0$. The excess electron density is $N_t$, and Poisson's equation integrates to

$$F(x)=\frac{qN_t x}{\varepsilon}.$$

A second integration gives the trap-filled voltage

$$\boxed{V_T=\int_0^L\frac{qN_t x}{\varepsilon}\,dx=\frac{qN_tL^2}{2\varepsilon}}$$

The field at the collector is $qN_tL/\varepsilon=2V_T/L$, twice the mean field.

The answer to the prediction explains the factor 1/2. Because $F(0)=0$ is fixed, a plane of electrons at $x'$ raises the field between $x'$ and the collector, over a length $L-x'$. For a trap profile $N_t(x')$, exchanging the order of the two integrations gives

$$V_T=\frac{q}{\varepsilon}\int_0^L N_t(x')\,(L-x')\,dx' .$$

For a uniform profile the mean of $L-x'$ is $L/2$. The half of the layer next to the injector then accounts for 3/4 of the voltage.

Now the lower bound. If all traps are full, free electrons in excess of the neutral layer add charge of the same sign, so $dF/dx\ge qN_t/\varepsilon$. With $F(0)=0$ this gives $F(x)\ge qN_tx/\varepsilon$ everywhere, hence $V\ge V_T$. Below $V_T$ some traps must remain empty.

## Problem 3. Current and voltage from one parameter

To see what the current does near $V_T$, let the traps exchange electrons with the conduction band. In steady state capture balances emission at each point:

$$n\,(N_{Fe}-n_t)=n_1 n_t ,$$

where the constant $n_1$ is the ratio of the emission rate to the capture coefficient. Keep drift, with constant $\mu$, and leave out diffusion. Define

$$u=\frac{n_0}{n},\qquad a=\frac{n_0}{N_t},\qquad b=\frac{n_1}{n_0}.$$

Express $V$ and $J$ through the value $u_L$ of $u$ at the collector.

**Predict:** $u=0$ at the injector. Which value of $u$ describes undisturbed, neutral material?

### Solution

Undisturbed material has $n=n_0$, so $u=1$. The balance equation gives

$$n_t=\frac{N_{Fe}}{1+bu},\qquad n_{t0}=\frac{N_{Fe}}{1+b},\qquad N_t=N_{Fe}-n_{t0}=\frac{bN_{Fe}}{1+b}.$$

It follows that $b=N_t/n_{t0}$, the ratio of empty to occupied traps at equilibrium. With Problem 1, $b=N_t/N_D$. Subtracting the two occupancies,

$$n_t-n_{t0}=N_t\,\frac{1-u}{1+bu}.$$

The free electrons add $n-n_0=aN_t(1-u)/u$. The total excess is therefore $N_t\,h(u)$ with

$$h(u)=(1-u)\left[\frac{1}{1+bu}+\frac{a}{u}\right].$$

The current equation gives $F=Ju/(q\mu n_0)$, so $F$ is proportional to $u$. Since $h>0$ for $0<u<1$, the field and $u$ both grow away from the injector. Poisson's equation becomes

$$dx=\frac{\varepsilon J}{q^2\mu n_0N_t}\,\frac{du}{h(u)} .$$

Introduce the two integrals

$$K_1=\int_0^{u_L}\frac{du}{h(u)},\qquad K_2=\int_0^{u_L}\frac{u\,du}{h(u)} .$$

Integrating $dx$ and $F\,dx$ over the layer yields

$$L=\frac{\varepsilon J}{q^2\mu n_0N_t}K_1,\qquad V=\frac{\varepsilon J^2}{q^3\mu^2n_0^2N_t}K_2 .$$

Measure the voltage in units of $V_T$, and the current in units of the current that Ohm's law with density $n_0$ would give at $V_T$:

$$v=\frac{V}{V_T},\qquad j=\frac{J}{J_\Omega},\qquad J_\Omega=\frac{q\mu n_0V_T}{L}.$$

Eliminating $J$ gives the whole characteristic in parametric form:

$$v=\frac{2K_2}{K_1^2},\qquad j=\frac{2}{K_1}.$$

As a check, $j/v=K_1/K_2$. When $u_L\to1$, both integrals diverge at their upper end, where $u=1$, so $K_1/K_2\to1$ and $j\to v$. This is Ohm's law, recovered at low voltage.

## Problem 4. Approaching the trap-filled voltage from below

Take the limit $a\to0$ at fixed $u_L$ and $b$, so that trapped electrons carry all the excess charge. Find how $j$ behaves as $v\to1$.

**Predict:** does the current reach a finite value at $v=1$ in this limit, or does it grow without bound?

### Solution

For $a\to0$ the reciprocal of $h$ tends to $(1+bu)/(1-u)$. The integrals are elementary:

$$K_1=-(1+b)\ln(1-u_L)-bu_L,$$

$$K_2=-(1+b)\ln(1-u_L)-(1+b)u_L-\tfrac12 bu_L^2 .$$

For small $u_L$ they expand as

$$K_1=u_L+\tfrac12(1+b)u_L^2+\dots,\qquad K_2=\tfrac12u_L^2+\tfrac13(1+b)u_L^3+\dots$$

Insert these in the parametric form. In $v$ the numerator $2K_2$ contributes the relative correction $+\tfrac23(1+b)u_L$, and the denominator $K_1^2$ contributes $-(1+b)u_L$. To leading order

$$1-v=\frac{(1+b)u_L}{3},\qquad j=\frac{2}{u_L}.$$

Eliminating $u_L$,

$$j\simeq\frac{2(1+b)}{3(1-v)}=\frac{2}{3}\,\frac{N_{Fe}}{N_D}\,\frac{1}{1-V/V_T}\qquad(v\to1^-).$$

The current grows without bound. As long as traps take up the excess charge, $V_T$ is a wall that the voltage cannot pass. What lets the voltage pass it must be the term that was dropped: the charge of the free electrons.

## Problem 5. Beyond the wall

Now take all traps to be full throughout the layer, which means $(1+b)u_L\ll1$, but keep the free charge. Find $v$ and $j$, and the current at very high voltage.

**Predict:** at very high voltage, does the trap density still appear in the current?

### Solution

For $(1+b)u\ll1$ the function $h$ reduces to $1+a/u$. Put $s=u_L/a=N_t/n(L)$, the ratio of trapped excess to free electrons at the collector. Then

$$K_1=a\,[s-\ln(1+s)],\qquad K_2=a^2\left[\tfrac12s^2-s+\ln(1+s)\right],$$

and the parametric form becomes

$$v=\frac{s^2-2s+2\ln(1+s)}{[s-\ln(1+s)]^2},\qquad j=\frac{2}{a\,[s-\ln(1+s)]}.$$

For $s\to\infty$ the voltage tends to $v=1$, and by the bound of Problem 2 it does so from above. This branch therefore starts at the wall found in Problem 4. Its current carries the factor $1/a=N_t/n_0$: a small equilibrium density makes the current on this branch large compared with $J_\Omega$.

For $s\to0$ the logarithms expand to give $v\to 8/(3s)$ and $aj\to4/s^2$. Eliminating $s$ gives $aj=\tfrac{9}{16}v^2$. In the original quantities,

$$J=\frac{9}{8}\,\frac{\varepsilon\mu V^2}{L^3}.$$

This is the Mott–Gurney law for a trap-free layer. The trap density has dropped out, because free electrons now outnumber the trapped ones.

## Problem 6. The Fe-doped GaN buffer

The buffer is 2000 nm thick, held at 300 K, with the $c$ axis normal to the layer. The static dielectric constant of GaN parallel to $c$ is 10.4 (compiled value, Ioffe Institute, 300 K). The rest are assumed parameters of the model:

- an assumed trap density $N_{Fe}$ of 5 × 10¹⁶ cm⁻³;
- an assumed residual donor density $N_D$ of 10¹⁶ cm⁻³;
- an assumed trap depth $\Delta$ of 0.6 eV below the conduction band, with level degeneracy absorbed in it;
- an assumed effective density of states $N_c$ of 2 × 10¹⁸ cm⁻³.

Find $V_T$. Then find how much the current grows between 0.9 $V_T$ and 1.1 $V_T$.

**Predict:** if the residual donor density doubles, does the trap-filled voltage rise or fall?

### Solution

**The voltage.** The empty traps number $N_t=N_{Fe}-N_D$, which is 4.00 × 10¹⁶ cm⁻³. Problem 2 then gives

$V_T=qN_tL^2/(2\varepsilon)$ = **139 V**.

The field at the collector, $2V_T/L$, is 1.39 × 10⁶ V/cm. Filling the layer stores 8.00 × 10¹² electrons per cm² in traps.

Using all the iron in place of the empty traps would have given 174 V, too large by the factor $N_{Fe}/N_t$. Doubling $N_D$ at fixed iron lowers the trap-filled voltage to 104 V: each extra donor fills one trap before injection starts.

None of these voltages needed the mobility or the trap depth. The current does need the depth.

**The equilibrium density.** For Boltzmann statistics detailed balance gives

$$n_1=N_c\,e^{-\Delta/k_BT}.$$

The ratio $b=N_t/N_D$ is 4, so $n_0=n_1/b$ is 4.16 × 10⁷ cm⁻³. This is less than a millionth of both $N_D$ and $N_t$, as Problem 1 required. The remaining parameter, $a=n_0/N_t$, is 1.04 × 10⁻⁹.

**The current.** Below $V_T$, solve $v(u_L)$ of Problem 4 for $u_L$ and read off $j=2/K_1$. Above $V_T$, solve $v(s)$ of Problem 5 for $s$ and read off $j$ there. The mobility cancels in $j$.

| $V/V_T$ | $V$ (V) | traps | $j=J/J_\Omega$ |
|---|---|---|---|
| 1/2 | 69.6 | filling | 1.94 |
| 0.9 | 125 | filling | 27.2 |
| 1.1 | 153 | full | 2.79 × 10⁷ |
| 2 | 278 | full | 8.56 × 10⁸ |

Between the two middle rows the voltage grows by a factor of 1.22 and the current by a factor of 1.03 × 10⁶.

**Checking the two limits.** The table used $a\to0$ below $V_T$ and $(1+b)u_L\ll1$ above it. Evaluating $K_1$ and $K_2$ with the complete $h(u)$, at the same $u_L$, changes the voltages and currents of the two middle rows by a relative amount below 10⁻⁵. The steep rise therefore belongs to the model of Problem 3 and does not come from joining two approximations.

For this model buffer, injected electrons first go into traps. Near 139 V the empty traps run out, and further injected charge stays in the conduction band, where it carries current.